# Periodic damage pockets from cell lists, minimum images and union-find: test program

```python
"""Damage pockets in a periodic box: cell list + minimum image + union-find.

Result under test: defects are linked when their nearest-image distance is
at most cutoff; pockets are connected components. Translating and wrapping
all defects leaves every pocket unchanged, provided that no pair distance
lies within rounding error of the cutoff.

Symbols: box = side of cubic periodic box (nm), cutoff = link distance (nm),
positions = defect coordinates (nm), sites = the same coordinates as integers
in units of a quarter lattice constant. Material values are rough and
typical of silicon; the cascades are synthetic.
"""
from collections import Counter, defaultdict
from itertools import combinations, product
import math
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

HALF_STENCIL = [o for o in product((-1, 0, 1), repeat=3) if o > (0, 0, 0)]


def find(parent, i):
    while parent[i] != i:
        parent[i] = parent[parent[i]]
        i = parent[i]
    return i


def unite(parent, size, i, j):
    a, b = find(parent, i), find(parent, j)
    if a == b:
        return False
    if size[a] < size[b]:
        a, b = b, a
    parent[b] = a
    size[a] += size[b]
    return True


def cell_count(box, cutoff):
    # The small factor keeps the cell wider than the cutoff after rounding.
    n = int(box / (cutoff * (1 + 1e-9)))
    if n < 3:
        raise ValueError("box must hold at least three cells per axis")
    return n


def cell_indices(positions, box, cutoff):
    n = cell_count(box, cutoff)
    return np.floor(positions * (n / box)).astype(int) % n


def find_pockets(positions, box, cutoff, stencil=HALF_STENCIL):
    """Return labels, set of links, number of tested pairs, number of merges."""
    n = cell_count(box, cutoff)
    cells = defaultdict(list)
    for k, c in enumerate(cell_indices(positions, box, cutoff).tolist()):
        cells[tuple(c)].append(k)
    points = positions.tolist()
    parent, size = list(range(len(points))), [1] * len(points)
    links, tested, merges = set(), 0, 0
    for (cx, cy, cz), members in cells.items():
        candidates = list(combinations(members, 2))
        for ox, oy, oz in stencil:
            other = cells.get(((cx + ox) % n, (cy + oy) % n, (cz + oz) % n))
            if other:
                candidates.extend(product(members, other))
        tested += len(candidates)
        for i, j in candidates:
            d2 = 0.0
            for p, q in zip(points[i], points[j]):
                delta = p - q
                delta -= box * round(delta / box)
                d2 += delta * delta
            if d2 <= cutoff * cutoff:
                links.add((min(i, j), max(i, j)))
                merges += unite(parent, size, i, j)
    labels = [find(parent, i) for i in range(len(points))]
    return labels, links, tested, merges


def canonical(labels):
    first = {}
    return [first.setdefault(lab, k) for k, lab in enumerate(labels)]


def sizes(labels):
    return sorted(Counter(labels).values(), reverse=True)


def graph_labels(count, pairs):
    pairs = np.array(sorted(pairs), dtype=int).reshape(-1, 2)
    graph = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                       shape=(count, count))
    return connected_components(graph, directed=False)[1].tolist()


def explicit_image_links(sites, period, radius):
    """Links from 27 explicit copies, without cells or minimum-image formula."""
    count = len(sites)
    copies = np.concatenate([sites + period * np.array(s)
                             for s in product((-1, 0, 1), repeat=3)])
    hits = cKDTree(sites).query_ball_tree(cKDTree(copies), radius)
    return {(i, m % count) for i, row in enumerate(hits)
            for m in row if i < m % count}


def open_box_sizes(positions, cutoff):
    pairs = cKDTree(positions).query_pairs(cutoff)
    return sizes(graph_labels(len(positions), pairs))


def translate(positions, shift, box):
    return np.mod(positions + shift, box)


def row_distances(positions, i, box):
    delta = positions[i + 1:] - positions[i]
    delta = delta - box * np.rint(delta / box)
    return np.sqrt((delta ** 2).sum(axis=1))


def make_damage(pairs_per_subcascade, ions, subcascades, period, quarter, seed):
    """Vacancies on diamond sites, interstitials on tetrahedral sites."""
    rng = np.random.default_rng(seed)
    required_sum = {("V", 0): 0, ("V", 1): 3, ("I", 0): 2, ("I", 1): 1}
    occupied, sites, kinds, ion_ends = set(), [], [], []
    for _ in range(ions):
        for _ in range(subcascades):
            centre = rng.uniform(0, period, 3)
            for kind, spread in (("V", spread_v), ("I", spread_i)):
                made = 0
                while made < pairs_per_subcascade:
                    trials = np.rint(centre + rng.normal(
                        0, spread / quarter, (200, 3))).astype(int) % period
                    for x, y, z in trials.tolist():
                        if made == pairs_per_subcascade:
                            break
                        parity = x % 2
                        if y % 2 != parity or z % 2 != parity:
                            continue
                        if (x + y + z) % 4 != required_sum[kind, parity]:
                            continue
                        if (x, y, z) in occupied:
                            continue
                        occupied.add((x, y, z))
                        sites.append((x, y, z))
                        kinds.append(kind)
                        made += 1
        ion_ends.append(len(sites))
    return np.array(sites), np.array(kinds), ion_ends


def report(name, labels):
    s = sizes(labels)
    single = s.count(1)
    weighted = sum(v * v for v in s) / sum(s)
    print(f"{name}: N={sum(s)}, pockets(>=2)={len(s) - single}, "
          f"isolated={single}, largest={s[0]}, mean={weighted:.1f}")


# Rough parameters of the example.
lattice = 0.543            # nm
cells_per_side = 36
cutoff = 0.565             # nm
damage_energy = 1000.0     # eV per sub-cascade
displacement_energy = 15.0  # eV
spread_v, spread_i = 0.7, 1.0  # nm, standard deviation per axis
ions, subcascades = 12, 4
flux = 1e13                # ions per cm2 per s
attempt_rate, barrier = 1e13, 0.45  # 1/s, eV for a neutral-vacancy hop
quarter = lattice / 4
period = 4 * cells_per_side
box = cells_per_side * lattice
pair_count = int(0.8 * damage_energy / (2 * displacement_energy))
rng = np.random.default_rng(11)

# Minimum-image formula against explicit images.
for _ in range(200):
    p, q = rng.uniform(0, box, (2, 3))
    explicit = min(np.linalg.norm(p - q + box * np.array(s))
                   for s in product((-1, 0, 1), repeat=3))
    assert abs(row_distances(np.array([p, q]), 0, box)[0] - explicit) < 1e-12

# Union by size: balanced merges reach, but do not exceed, depth log2(N).
tree_n = 1024
parent, size = list(range(tree_n)), [1] * tree_n
step = 1
while step < tree_n:
    for i in range(0, tree_n, 2 * step):
        assert unite(parent, size, i, i + step)
    step *= 2
depth = 0
for i in range(tree_n):
    d = 0
    while parent[i] != i:
        i, d = parent[i], d + 1
    depth = max(depth, d)
assert depth == int(math.log2(tree_n))

# Five defects on a line, with one pocket crossing the periodic face.
toy = np.array([[x, 1.0, 1.0] for x in (0.2, 0.6, 5.0, 5.5, 19.3)])
toy_moved = translate(toy, np.array([1.0, 0, 0]), box)
toy_result = find_pockets(toy, box, cutoff)
toy_moved_result = find_pockets(toy_moved, box, cutoff)
assert canonical(toy_result[0]) == [0, 0, 2, 2, 0]
assert canonical(toy_moved_result[0]) == [0, 0, 2, 2, 0]
print("Toy x (nm):", toy[:, 0].tolist(), "; y = z = 1 nm")
print("Toy x after 1 nm shift (nm):", np.round(toy_moved[:, 0], 3).tolist())
print("Toy x-cells before:", cell_indices(toy, box, cutoff)[:, 0].tolist())
print("Toy x-cells after:", cell_indices(toy_moved, box, cutoff)[:, 0].tolist())
print("Toy links (defects from 0):", sorted(toy_result[1]))
print(f"Toy distance 0-4: direct {toy[4, 0] - toy[0, 0]:.3f} nm, "
      f"nearest image {row_distances(toy[[0, 4]], 0, box)[0]:.3f} nm")
print("Toy pocket sizes before, after:", sizes(toy_result[0]),
      sizes(toy_moved_result[0]))

# Main configuration against the explicit-image reference.
sites, kinds, ion_ends = make_damage(pair_count, ions, subcascades,
                                     period, quarter, seed=5)
positions = sites * quarter
count = len(positions)
labels, links, tested, merges = find_pockets(positions, box, cutoff)
reference_links = explicit_image_links(sites, period, cutoff / quarter)
reference = graph_labels(count, reference_links)
assert links == reference_links
assert canonical(labels) == canonical(reference)
assert len(set(reference)) == count - merges

# Translation test, including shifts that put a defect on the box corner.
shifts = [rng.uniform(0, box, 3) for _ in range(20)]
shifts += [box - positions[k] for k in (0, count // 2, count - 1)]
for shift in shifts:
    moved = find_pockets(translate(positions, shift, box), box, cutoff)
    assert moved[1] == links
    assert canonical(moved[0]) == canonical(labels)

# Gap to the cutoff and measured rounding of all pair distances.
moved_positions = translate(positions, shifts[0], box)
gap, deviation = np.inf, 0.0
for i in range(count - 1):
    d = row_distances(positions, i, box)
    e = row_distances(moved_positions, i, box)
    gap = min(gap, np.abs(d - cutoff).min())
    deviation = max(deviation, np.abs(d - e).max())
rounding_bound = 16 * (np.finfo(float).eps / 2) * box
assert deviation <= rounding_bound < gap

# A cutoff exactly on a lattice shell makes rounding decide the links.
edge_runs = [find_pockets(translate(positions, s, box), box, lattice)
             for s in shifts[:8]]
edge_links = [len(r[1]) for r in edge_runs]
edge_largest = [sizes(r[0])[0] for r in edge_runs]
edge_variants = len({tuple(sizes(r[0])) for r in edge_runs})
assert edge_variants > 1

# Faulty searches that the translation test detects.
faces = [o for o in HALF_STENCIL if sum(map(abs, o)) == 1]
stencil_variants = len({tuple(sizes(find_pockets(
    translate(positions, s, box), box, cutoff, faces)[0]))
    for s in shifts[:8]})
open_variants = len({tuple(open_box_sizes(
    translate(positions, s, box), cutoff)) for s in shifts[:8]})
assert stencil_variants > 1 and open_variants > 1

# A wrong cutoff passes the translation test but not the reference test.
short_cutoff, long_cutoff = 0.507, 0.600
short_labels = find_pockets(positions, box, short_cutoff)[0]
for shift in shifts[:5]:
    moved = find_pockets(translate(positions, shift, box), box, short_cutoff)
    assert sizes(moved[0]) == sizes(short_labels)
assert sizes(short_labels) != sizes(reference)

# Doubled box: every pocket must appear eight times with the same size.
doubled = np.concatenate([positions + box * np.array(s)
                          for s in product((0, 1), repeat=3)])
doubled_sizes = sizes(find_pockets(doubled, 2 * box, cutoff)[0])
assert doubled_sizes == sorted(sizes(labels) * 8, reverse=True)

# Physical setting and algorithm figures.
area_cm2 = (box * 1e-7) ** 2
atoms = 8 * cells_per_side ** 3
n_cells = cell_count(box, cutoff)
print(f"Lattice constant (rough): {lattice} nm; box side: {box:.3f} nm")
print(f"Cutoff: {cutoff} nm; cells per axis: {n_cells}; "
      f"cell width: {box / n_cells:.4f} nm")
print(f"Damage energy per sub-cascade: {damage_energy:.0f} eV; "
      f"displacement energy: {displacement_energy:.0f} eV")
print(f"Pairs per sub-cascade: {pair_count}; ions: {ions}; "
      f"sub-cascades per ion: {subcascades}")
print(f"Spread per axis: vacancies {spread_v} nm, interstitials {spread_i} nm")
print(f"Defects: {count}; lattice atoms: {atoms}; "
      f"ratio: {100 * count / atoms:.3f} %")
print(f"Fluence: {ions / area_cm2:.3e} ions/cm2")
print(f"Pairs tested: {tested}; all pairs: {count * (count - 1) // 2}")
print(f"Links: {len(links)}; successful unions: {merges}; "
      f"components: {count - merges}")
print("Five largest pockets (defects):", sizes(labels)[:5])
print(f"Translations with identical links and pockets: {len(shifts)}")
print(f"Smallest gap to cutoff: {gap:.4f} nm")
print(f"Largest distance change by rounding: {deviation:.2e} nm; "
      f"bound: {rounding_bound:.2e} nm")
print(f"Cutoff on shell ({lattice} nm), 8 shifts: links "
      f"{min(edge_links)} to {max(edge_links)}")
print(f"Cutoff on shell: largest pocket {min(edge_largest)} to "
      f"{max(edge_largest)}; distinct size lists {edge_variants}")
print(f"Face-only stencil, 8 shifts: distinct size lists {stencil_variants}")
print(f"Open faces, 8 shifts: distinct size lists {open_variants}")
print(f"Union-find depth for {tree_n} balanced elements: {depth}")

# Accumulation: old pockets may merge, but must not split.
print("Below, mean = defect-weighted mean component size")
old = None
for ion, end in enumerate(ion_ends, start=1):
    now = find_pockets(positions[:end], box, cutoff)[0]
    if old is not None:
        assert len(set(zip(old, now[:len(old)]))) == len(set(old))
    if ion in (1, 4, 8, 12):
        report(f"After {ion} ions ({ion / area_cm2:.2e} /cm2)", now)
    old = now

# Sizes of neglected effects.
report(f"Cutoff {short_cutoff:.3f} nm", short_labels)
report(f"Cutoff {long_cutoff:.3f} nm",
       find_pockets(positions, box, long_cutoff)[0])
jitter = 0.02
disordered = np.mod(positions + rng.normal(0, jitter, positions.shape), box)
report(f"Position disorder {jitter} nm per axis",
       find_pockets(disordered, box, cutoff)[0])

recombination_radius = 0.30
close = []
for i, j in find_pockets(positions, box, recombination_radius)[1]:
    if kinds[i] != kinds[j]:
        delta = (sites[i] - sites[j] + period // 2) % period - period // 2
        close.append((int(delta @ delta), i, j))
alive = np.ones(count, dtype=bool)
for _, i, j in sorted(close):
    if alive[i] and alive[j]:
        alive[i] = alive[j] = False
print(f"Recombination within {recombination_radius:.2f} nm removes "
      f"{(count - int(alive.sum())) // 2} pairs")
report("After recombination", find_pockets(positions[alive], box, cutoff)[0])
report("Vacancies only",
       find_pockets(positions[kinds == "V"], box, cutoff)[0])
dense_sites = make_damage(2 * pair_count, ions, subcascades,
                          period, quarter, seed=5)[0]
report("Twice the displacements",
       find_pockets(dense_sites * quarter, box, cutoff)[0])

boltzmann = constants.k / constants.e
duration = ions / (flux * area_cm2)
print(f"Ion flux (rough): {flux:.1e} /cm2/s; implant time: {duration:.3f} s")
print(f"Neutral-vacancy hop (rough): attempt rate {attempt_rate:.1e} /s, "
      f"barrier {barrier} eV")
hops = {}
for temperature in (100, 300):
    hops[temperature] = (attempt_rate * duration
                         * math.exp(-barrier / (boltzmann * temperature)))
    print(f"Hops per vacancy during implant at {temperature} K: "
          f"{hops[temperature]:.2e}")
assert hops[100] < 1e-3 and hops[300] > 1e3
print("all assertions hold")
```

Running it gives:

```
Toy x (nm): [0.2, 0.6, 5.0, 5.5, 19.3] ; y = z = 1 nm
Toy x after 1 nm shift (nm): [1.2, 1.6, 6.0, 6.5, 0.752]
Toy x-cells before: [0, 1, 8, 9, 33]
Toy x-cells after: [2, 2, 10, 11, 1]
Toy links (defects from 0): [(0, 1), (0, 4), (2, 3)]
Toy distance 0-4: direct 19.100 nm, nearest image 0.448 nm
Toy pocket sizes before, after: [3, 2] [3, 2]
Lattice constant (rough): 0.543 nm; box side: 19.548 nm
Cutoff: 0.565 nm; cells per axis: 34; cell width: 0.5749 nm
Damage energy per sub-cascade: 1000 eV; displacement energy: 15 eV
Pairs per sub-cascade: 26; ions: 12; sub-cascades per ion: 4
Spread per axis: vacancies 0.7 nm, interstitials 1.0 nm
Defects: 2496; lattice atoms: 373248; ratio: 0.669 %
Fluence: 3.140e+12 ions/cm2
Pairs tested: 11642; all pairs: 3113760
Links: 1875; successful unions: 1290; components: 1206
Five largest pockets (defects): [78, 43, 36, 34, 30]
Translations with identical links and pockets: 23
Smallest gap to cutoff: 0.0220 nm
Largest distance change by rounding: 8.88e-15 nm; bound: 3.47e-14 nm
Cutoff on shell (0.543 nm), 8 shifts: links 1810 to 1832
Cutoff on shell: largest pocket 77 to 78; distinct size lists 8
Face-only stencil, 8 shifts: distinct size lists 8
Open faces, 8 shifts: distinct size lists 8
Union-find depth for 1024 balanced elements: 10
Below, mean = defect-weighted mean component size
After 1 ions (2.62e+11 /cm2): N=208, pockets(>=2)=22, isolated=88, largest=24, mean=7.0
After 4 ions (1.05e+12 /cm2): N=832, pockets(>=2)=100, isolated=346, largest=24, mean=6.4
After 8 ions (2.09e+12 /cm2): N=1664, pockets(>=2)=206, isolated=637, largest=51, mean=8.2
After 12 ions (3.14e+12 /cm2): N=2496, pockets(>=2)=308, isolated=898, largest=78, mean=10.3
Cutoff 0.507 nm: N=2496, pockets(>=2)=324, isolated=963, largest=72, mean=8.3
Cutoff 0.600 nm: N=2496, pockets(>=2)=258, isolated=711, largest=96, mean=18.2
Position disorder 0.02 nm per axis: N=2496, pockets(>=2)=297, isolated=871, largest=83, mean=12.3
Recombination within 0.30 nm removes 208 pairs
After recombination: N=2080, pockets(>=2)=302, isolated=971, largest=26, mean=3.9
Vacancies only: N=1248, pockets(>=2)=174, isolated=496, largest=33, mean=5.0
Twice the displacements: N=4992, pockets(>=2)=388, isolated=1071, largest=369, mean=80.4
Ion flux (rough): 1.0e+13 /cm2/s; implant time: 0.314 s
Neutral-vacancy hop (rough): attempt rate 1.0e+13 /s, barrier 0.45 eV
Hops per vacancy during implant at 100 K: 6.58e-11
Hops per vacancy during implant at 300 K: 8.66e+04
all assertions hold
```
